# How an asymmetric excess energy shifts an alloy's critical composition

## Question

I am working on the miscibility gap of a binary alloy with excess free energy

$$
E(x)=x(1-x)\,[L_0+L_1(1-2x)],\qquad L_0>0 .
$$

The exercise asks me to show that a small $L_1$ moves the critical composition from $1/2$ by $-3L_1/(4L_0)$.

My reasoning was that demixing is driven by $E$, so the critical composition should sit where $E$ is largest. With $u=1-2x$ I have $E=\tfrac14(1-u^2)(L_0+L_1u)$. Setting $dE/du=0$ gives $L_1-2L_0u-3L_1u^2=0$, so $u\approx L_1/(2L_0)$ and

$$
x\approx\frac12-\frac{L_1}{4L_0}.
$$

The sign is right, but the shift is three times too small. Where does the 3 come from? I would also like to know how small $L_1$ must be, and whether the result means anything for a real alloy such as InGaN.

## Answer

Your maximum of $E$ is correct, but it is not the critical point. Whether a uniform alloy separates depends on the curvature of the total free energy, not on the height of its excess part. Taking two derivatives weights the asymmetric term three times more strongly than the symmetric one.

### What defines the critical point

I take the ideal entropy of random mixing and count all energies per mixing site. With $\theta=k_BT$, the free energy of mixing is

$$
g(x)=\theta\,[x\ln x+(1-x)\ln(1-x)]+E(x).
$$

Since $\theta$ is an energy, the algebra is the same in atomic units and in eV.

Below the critical temperature, two compositions $m-d$ and $m+d$ coexist when they share a tangent to $g$. This requires equal slopes, and a straight line of that slope must join the two points. Expand both conditions about the midpoint $m$. Equal slopes give

$$
0=g'(m+d)-g'(m-d)=2d\,g''(m)+\frac{d^3}{3}g''''(m)+\dots
$$

For the second condition, the rise of $g$ between the points must equal their separation $2d$ times the mean slope:

$$
\begin{aligned}
0&=g(m+d)-g(m-d)-d\,[g'(m+d)+g'(m-d)]\\
&=\left(2d\,g'+\frac{d^3}{3}g'''\right)-\left(2d\,g'+d^3g'''\right)+\dots
=-\frac{2d^3}{3}g'''(m)+\dots
\end{aligned}
$$

At the critical point the two phases merge, $d\to0$. Dividing the first condition by $2d$ and the second by $d^3$ leaves

$$
g''=0,\qquad g'''=0 .
$$

The derivatives are taken at fixed temperature. We also need $g''''>0$. The first condition then reads $d^2\approx-6g''/g''''$, so a pair of phases opens up when $g''$ turns negative.

### The curvature

In your variable, $x=(1-u)/2$ and $x(1-x)=(1-u^2)/4$. A derivative with respect to $x$ is $-2$ times one with respect to $u$, so a second derivative carries a factor $+4$.

The ideal part contributes

$$
\theta\left(\frac1x+\frac1{1-x}\right)=\frac{\theta}{x(1-x)}=\frac{4\theta}{1-u^2}.
$$

For the excess part, multiply out the product first:

$$
E=\frac14\left(L_0+L_1u-L_0u^2-L_1u^3\right),
$$

$$
\frac{d^2E}{dx^2}=4\cdot\frac14\left(-2L_0-6L_1u\right)=-2L_0-6L_1u .
$$

This is the source of your missing 3. The symmetric part enters through $u^2$, whose second derivative is 2. The asymmetric part enters through $u^3$, whose second derivative is $6u$. Altogether,

$$
g''=\frac{4\theta}{1-u^2}-2L_0-6L_1u .
$$

Setting $g''=0$ gives the spinodal, the temperature at which a uniform alloy loses stability against small composition changes:

$$
\theta_s(u)=\frac12(1-u^2)(L_0+3L_1u).
$$

Compare this with $E=\frac14(1-u^2)(L_0+L_1u)$. Both are the same arch multiplied by a tilting factor, but the spinodal has three times the tilt. To first order its top is therefore displaced three times as far.

### Solving for the composition

The third derivative is

$$
g'''=-2\frac{dg''}{du}=-\frac{16\theta u}{(1-u^2)^2}+12L_1 .
$$

Setting it to zero and dividing by 4 gives

$$
\frac{4\theta u}{(1-u^2)^2}=3L_1 .
$$

Now insert $\theta=\theta_s(u)$, which holds because $g''=0$ as well:

$$
\frac{2u(L_0+3L_1u)}{1-u^2}=3L_1 .
$$

Multiply by $1-u^2$ and collect terms:

$$
9L_1u^2+2L_0u-3L_1=0 .
$$

For small $L_1$, the root that starts from $u=0$ is itself of order $L_1$. The first term is then of order $L_1^3$ and can be dropped beside the other two. Hence

$$
u_c\approx\frac{3L_1}{2L_0},\qquad
x_c=\frac{1-u_c}{2}\approx\frac12-\frac{3L_1}{4L_0},
$$

which is the required result.

As a check on the sign, near $x=0$ the excess energy is $E\approx x(L_0+L_1)$, while near $x=1$ it is $E\approx(1-x)(L_0-L_1)$. A positive $L_1$ makes dilute solution costlier at small $x$, and the critical point moves towards that side.

### How small is small?

Write $r=L_1/L_0$ and $S=\sqrt{1+27r^2}$. The quadratic $9ru^2+2u-3r=0$ has the root

$$
u_c=\frac{S-1}{9r}=\frac{3r}{1+S},
$$

where the second form follows from $(S-1)(S+1)=27r^2$. For small $r$, $S\approx1+27r^2/2$, so

$$
u_c\approx\frac{3r}{2}\left(1-\frac{27r^2}{4}\right),\qquad
x_c\approx\frac12-\frac{3r}{4}+\frac{81r^3}{16}.
$$

The linear formula thus overestimates the size of the shift by a fraction of about $27r^2/4$. An error of 1% of the shift corresponds to $|r|\approx0.04$.

The opposite limit shows how the linear formula fails. For large positive $r$, $u_c$ tends to $3/\sqrt{27}=1/\sqrt3$ and $x_c$ tends to about 0.21. The linear formula would leave the composition range altogether once $r>2/3$.

The critical temperature behaves differently. Put $u_c\approx3r/2$ into the spinodal and keep terms up to $r^2$:

$$
\frac{2\theta_c}{L_0}=(1-u_c^2)(1+3ru_c)
\approx1-\frac{9r^2}{4}+\frac{9r^2}{2}
=1+\frac{9r^2}{4}.
$$

There is no linear term, and symmetry requires this. Exchanging the names of the two components replaces $x$ by $1-x$ and $L_1$ by $-L_1$. That reverses the composition shift but cannot change the temperature.

### Is this the top of the gap?

The quadratic has a second root, $u=-(1+S)/(9r)$. It lies inside the composition range if $1+S<9|r|$. Moving the 1 across and squaring gives $27r^2<81r^2-18|r|$, or $|r|>1/3$. At this root, however,

$$
L_0+3L_1u=L_0\left(1-\frac{1+S}{3}\right)=\frac{L_0(2-S)}{3},
$$

which is positive only if $S<2$, or $|r|<1/3$. The two requirements exclude each other, so the second root is never a critical point at positive temperature.

The first root is acceptable for every $r$: $|u_c|<1/\sqrt3$, and $ru_c\ge0$ makes $\theta_c$ positive. Its fourth derivative is

$$
g''''=-2\frac{dg'''}{du}
=32\theta\frac{d}{du}\left[\frac{u}{(1-u^2)^2}\right]
=\frac{32\theta(1+3u^2)}{(1-u^2)^3}>0 .
$$

Finally, the curvature can be rewritten as

$$
g''=\frac{4(\theta-\theta_s)}{1-u^2}.
$$

The spinodal vanishes at both ends of the composition range and has one extremum at positive temperature, so that extremum is its maximum. Above it, $g''>0$ at every composition and the alloy mixes completely.

This uniqueness argument takes $L_0$ and $L_1$ as constants. If they vary with temperature, the equation for $u_c$ still holds with their values at the critical temperature, because $g''$ and $g'''$ are taken at fixed $T$.

### Numbers for InGaN

Let $x$ be the indium fraction in In$_x$Ga$_{1-x}$N. The mixing sites are the cation sites. I use rough model parameters, $L_0=0.26$ eV and $L_1=0.02$ eV per cation. The positive sign of $L_1$ represents the larger cost of placing a big In atom in stiff GaN. Then $r=0.0769$ and

$$
x_c-\frac12\approx-\frac{3(0.02)}{4(0.26)}=-0.0577,
\qquad x_c\approx0.442 .
$$

The full root gives $x_c=0.444$, a shift of $-0.0556$. The linear shift is too large by 3.8% of the full one, close to the estimate $27r^2/4=4.0\%$. As a separate check, I constructed common tangents numerically at two temperatures just below the critical one. Extrapolating their midpoints to the critical temperature also gives $0.444$.

With $u_c=0.111$, the critical temperature follows from

$$
\theta_c=\frac12(1-0.0123)\,[0.26+3(0.02)(0.111)]\ \text{eV}=0.132\ \text{eV},
$$

or about 1530 K. Setting $L_1=0$ at the same $L_0$ gives about 1510 K. The asymmetry changes the temperature by little more than 1%, as expected from the missing linear term.

At a rough growth temperature of 1050 K, the model's coexisting compositions are $x=0.06$ and $x=0.89$. The spinodal limits are $0.19$ and $0.73$. Between $0.06$ and $0.19$, a uniform alloy is metastable: it resists small composition changes but can lower its free energy by separating.

### What a better model would change

The shift is more sensitive to the model than its simple form suggests. Suppose the bracket in $E$ has a further symmetric term $L_2(1-2x)^2$. It adds $\frac14L_2(u^2-u^4)$ to $E$, and so $2L_2-12L_2u^2$ to $g''$. The spinodal becomes

$$
\theta_s=\frac12(1-u^2)\left(L_0-L_2+3L_1u+6L_2u^2\right).
$$

Multiply out and keep terms up to $u^2$:

$$
2\theta_s\approx L_0-L_2+3L_1u-(L_0-7L_2)u^2 .
$$

The maximum is at $u=3L_1/[2(L_0-7L_2)]$, which gives

$$
x_c\approx\frac12-\frac{3L_1}{4(L_0-7L_2)} .
$$

This requires $L_0>7L_2$, $L_0>L_2$ and $|L_1|\ll L_0-7L_2$. If the top is nearly flat, the neglected $u^4$ term also matters, and $27|L_2|L_1^2\ll(L_0-7L_2)^3$ is needed as well. The term $L_2$ flattens or sharpens the top of the arch, and a flatter top is displaced further by the same tilt. With $L_2=0.005$ eV, only 2% of $L_0$, the linear shift grows from $-0.058$ to $-0.067$. The full solution is then $x_c=0.437$.

Two other corrections, each applied separately to the original model, act as follows:

- **Excess vibrational entropy.** Let $L_0$ fall with temperature as $L_0(1-T/T_0)$, with an assumed $T_0=10\,000$ K and fixed $L_1$. At the new critical point $L_0$ has dropped to 0.225 eV. The critical temperature falls to about 1330 K, and $x_c=0.437$.
- **Short-range order.** Random mixing ignores the preference of each atom for like neighbours. The quasi-chemical pair approximation with 12 cation neighbours, and with $(L_0+L_1u)/12$ as the energy of an unlike pair, lowers the critical temperature to about 1400 K. It gives $x_c=0.435$. The coefficient $3/4$ therefore belongs to the random-mixing model.

### Where a real film differs most

The largest omission is stress. If In-rich and Ga-rich regions remain coherent, sharing one continuous lattice, their different natural sizes must be accommodated elastically. Let the misfit strain be $\eta(x-\bar x)$, where $\bar x$ is the mean composition. For a planar composition wave, the elastic energy per cation is

$$
e(x-\bar x)^2,\qquad e=vB\eta^2,
$$

where $v$ is the volume per cation and $B$ is an elastic modulus that depends on the direction of the wave. This adds $2e$ to $g''$. It therefore has the same effect on stability as replacing $L_0$ by $L_0-e$.

I take rough values $\eta=0.10$ and $v=0.027$ nm³, with rough hexagonal elastic constants that do not vary with composition. The softest direction has $B=285$ GPa. Since 1 GPa nm³ is $10^{-18}$ J,

$$
e=(285)(0.027)(0.10)^2\times10^{-18}\ \text{J}
=7.7\times10^{-20}\ \text{J}=0.48\ \text{eV}.
$$

Even without the stabilising entropy term, the coherent curvature is $2(e-L_0-3L_1u)$. It stays positive at every composition if $e>L_0+3|L_1|=0.32$ eV. That condition holds here, so within this estimate coherent demixing is suppressed at every temperature in the interior of a crystal. With a stiffness that does not depend on composition, the critical point there is not merely shifted; it disappears. The value of $e$ would have to fall by a third to reach the threshold.

A free surface can lower it that far. Take a composition wave that runs along a free (0001) surface and whose amplitude falls by a factor of $e^{-1}=0.37$ over a depth of about one sixth of its wavelength. The surface lets most of the misfit relax, and only the stress along the wave crests remains. The modulus $B$ is then half the in-plane Young's modulus, about 116 GPa with the same elastic constants, and $e$ drops to about 0.20 eV. This is below $L_0$, so the model again allows demixing near the surface, but only below about 440 K, far below the growth temperature. This number is only indicative, because it rests on the small difference $L_0-e$: a misfit of $\eta=0.11$ instead of $0.10$ lowers it to about 240 K, and the stiffness matters as much: typical InN elastic constants raise it to about 800 K, while typical GaN constants lower it to about 90 K.

The suppression also relies on constant stiffness. A layer locked to a GaN substrate carries a large mean strain, with elastic energy $v(x)B(x)\varepsilon(x)^2$ per cation, where $\varepsilon$ is the misfit to GaN. The modulus for a wave along the $c$ axis falls from about 480 GPa in GaN to about 260 GPa in InN, and this reduces the curvature on the In-rich side. With elastic and lattice constants interpolated linearly between the two binaries, a uniform layer resists small composition changes along the $c$ axis at every temperature below $x\approx0.6$. Above that, a spinodal reappears, with its top near $x\approx0.8$ and roughly 1000 K. The miscibility gap is wider than the spinodal, so a layer somewhat below $x\approx0.6$ can still be metastable at low temperature. This is only a rough estimate, because linear elasticity is poor at such strains and In-rich layers on GaN relax at very small thickness.

The gap calculated above therefore describes relaxed material, in which the separated phases do not strain each other. Its limit of 6% In at 1050 K should not be used as a composition limit for a coherent InGaN layer. Nitrogen loss, surface processes during growth and slow diffusion are also outside the model, so 1530 K is not a recommended process temperature. The numerical output below lists the elastic constants and the values for the crystal interior; it does not include the surface estimate or the estimate for a layer strained to GaN.

## Numbers as computed

```
Expansion tests, with r = L1/L0
Linear coefficient of x_c: -0.750000
Cubic coefficient of x_c (r = 0.01): 5.0557
Coefficient of r^2 in 2 theta_c/L0: 2.25000
InGaN example: rough model parameters, x = In fraction
L0: 0.260 eV per cation
L1: 0.020 eV per cation
r: 0.07692
Linear shift: -0.05769
Linear x_c: 0.44231
Full x_c: 0.44444
Full shift: -0.05556
Linear-shift excess error: 3.85 %
Leading error estimate 27 r^2/4: 3.99 %
x_c from common tangents: 0.44444
theta_c: 0.13169 eV
T_c: 1528.2 K
T_c with L1 = 0: 1508.6 K
Growth temperature: 1050 K
Coexistence, low x: 0.0642
Coexistence, high x: 0.8945
Spinodal, low x: 0.1870
Spinodal, high x: 0.7343
Neglected effects, each added separately
Assumed L2: 0.005 eV per cation
Linear shift with L2: -0.06667
Full x_c with L2: 0.43680
T_c with L2: 1502.0 K
Temperature scale in L0(T): 10000 K
L0 at its critical temperature: 0.22541 eV per cation
x_c with L0(T): 0.43666
T_c with L0(T): 1330.3 K
Cation neighbours: 12
x_c with pair order: 0.43474
T_c with pair order: 1400.6 K
C11, C12, C13: 300, 130, 100 GPa
C33, C44: 300, 70 GPa
Misfit strain per unit x: 0.10
Volume per cation: 0.027 nm^3
Softest angle from c axis: 52.6 deg
Softest coherency modulus: 285.1 GPa
Coherency coefficient e: 0.4804 eV per cation
Suppression threshold L0+3|L1|: 0.320 eV per cation
Effective L0-e: -0.2204 eV per cation
Minimum coherent curvature at T=0: 0.3210 eV
```
